# Triples and quadruples in the binding of the beryllium dimer: a program that tests the result

```python
"""
Result under test: for Be2 with frozen 1s cores (four correlated electrons),
CCSD, CCSD(T), CCSDT and FCI share the dissociation limit 2 E_FCI(Be), and near
the minimum connected triples and quadruples supply most of the FCI binding.

Symbols: R = distance (bohr); E = energy (hartree); U = E(Be2) - 2 E(Be).
p, q = orbitals of the two spin-up electrons; r, s = of the two spin-down ones.
Valence orbitals 0 and 1 are occupied in the reference, all others are virtual.
K = pair operator v(1,2) + [h(1) + h(2)]/3; its sum over six pairs is H.
A determinant's rank is its number of virtual orbitals (excitation level).
"""
import numpy as np
from scipy import linalg, optimize, sparse
from scipy.constants import physical_constants
from pyscf import ao2mo, cc, fci, gto, lib, scf, symm

lib.num_threads(1)
WAVENUMBER = physical_constants["hartree-inverse meter relationship"][0] / 100


def hartree_fock(atoms, basis, symmetry=False):
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", symmetry=symmetry,
                verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def valence_integrals(mf, ncore):
    """Effective h, packed (pq|rs) and constant energy with frozen cores."""
    orbitals = np.asarray(mf.mo_coeff)
    core, active = orbitals[:, :ncore], orbitals[:, ncore:]
    density = 2 * core @ core.T
    hcore = mf.get_hcore()
    potential = np.asarray(mf.get_veff(mf.mol, density))
    constant = mf.mol.energy_nuc() + np.sum(density * (hcore + potential / 2))
    h = active.T @ (hcore + potential) @ active
    return h, ao2mo.kernel(mf._eri, active), constant


def library_ccsd(mf, ncore, with_triples=False):
    """CCSD and, if wanted, CCSD(T) total energies from pyscf."""
    solver = cc.CCSD(mf, frozen=ncore)
    solver.incore_complete = True
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    eris = solver.ao2mo()
    solver.kernel(eris=eris)
    assert solver.converged
    correction = solver.ccsd_t(eris=eris) if with_triples else 0.0
    return solver.e_tot, solver.e_tot + correction


class FourElectrons:
    """CC and FCI for two spin-up and two spin-down electrons, D2h blocks."""

    def __init__(self, h, eri, eps, irrep):
        n = self.n = len(h)
        pair_sym = irrep[:, None] ^ irrep[None, :]
        place = np.zeros((n, n), int)
        start, width = np.zeros(8, int), np.zeros(8, int)
        self.blocks, dets, full, size = [], [], 0, 0
        for g in np.unique(pair_sym):
            P, R = np.nonzero(pair_sym == g)
            N = len(P)
            place[P, R] = np.arange(N)
            start[g], width[g] = full, N
            a, b = P[P < R], R[P < R]
            m = len(a)
            dets.append(np.array([np.repeat(a, m), np.repeat(b, m),
                                  np.tile(a, m), np.tile(b, m)]))
            self.blocks.append((slice(full, full + N * N), N,
                                slice(size, size + m * m), m, P, R, a, b,
                                place[a, b], place[b, a]))
            full, size = full + N * N, size + m * m
        self.size = size
        p, q, r, s = self.pqrs = np.concatenate(dets, axis=1)

        def where(x1, x2, x3, x4):
            g = pair_sym[x1, x2]
            return start[g] + place[x1, x2] * width[g] + place[x3, x4]

        self.images = (where(p, r, q, s), where(q, r, p, s),
                       where(p, s, q, r), where(q, s, p, r))
        self.expanded, self.product = np.zeros(full), np.zeros(full)
        self.rank = sum((x > 1).astype(int) for x in (p, q, r, s))
        self.ref = int(np.flatnonzero(self.rank == 0)[0])
        self.gap = eps[p] + eps[q] + eps[r] + eps[s] - 2 * (eps[0] + eps[1])
        self.singles = np.flatnonzero((self.rank == 1) & (s == 1))
        self.same_spin = np.flatnonzero((self.rank == 2) & (s == 1))
        self.mixed_spin = np.flatnonzero((self.rank == 2) & (q > 1) & (s > 1))
        # pair operator, one matrix for each symmetry of the pair
        i, j = np.indices((n, n))
        hi, lo = np.maximum(i, j), np.minimum(i, j)
        tri = hi * (hi + 1) // 2 + lo
        self.K = []
        for block in self.blocks:
            P, R = block[4], block[5]
            PP, RR = np.ix_(P, P), np.ix_(R, R)
            one_body = (h[PP] * (R[:, None] == R) + h[RR] * (P[:, None] == P))
            self.K.append(eri[tri[PP], tri[RR]] + one_body / 3)
        d = np.diag(tri)
        J, X, hd = eri[np.ix_(d, d)], eri[tri, tri], np.diag(h)
        self.diagonal = (hd[p] + hd[q] + hd[r] + hd[s] + J[p, q] - X[p, q]
                         + J[r, s] - X[r, s] + J[p, r] + J[p, s]
                         + J[q, r] + J[q, s])

    def same_spin_operator(self, K):
        return [k[np.ix_(b[8], b[8])] - k[np.ix_(b[8], b[9])]
                for k, b in zip(K, self.blocks)]

    def fold(self, x):
        """Antisymmetrize in the spin-up and in the spin-down orbitals."""
        i0, i1, i2, i3 = self.images
        return x[i0] - x[i1] - x[i2] + x[i3]

    def apply(self, c, K, K_same):
        """H acting on the determinant coefficients c."""
        for index, sign in zip(self.images, (1, -1, -1, 1)):
            self.expanded[index] = sign * c
        for k, b in zip(K, self.blocks):
            N = b[1]
            self.product[b[0]] = (k @ self.expanded[b[0]].reshape(N, N)).ravel()
        result = self.fold(self.product)
        for k, b in zip(K_same, self.blocks):
            c_block = c[b[2]].reshape(b[3], b[3])
            result[b[2]] += (k @ c_block + c_block @ k.T).ravel()
        return result

    def dressed(self, t):
        """Pair operator transformed with exp(T1)."""
        one = sparse.identity(self.n, format="csr")
        t = sparse.csr_matrix(t)
        forward = sparse.kron(one + t, one + t, format="csr")
        back = sparse.kron(one - t, one - t, format="csr")
        result = []
        for k, b in zip(self.K, self.blocks):
            rows = b[4] * self.n + b[5]
            result.append(back[rows][:, rows] @ (k @ forward[rows][:, rows]))
        return result

    def cluster_state(self, amp):
        """t1 matrix and (1 + T2 + T3 + T2^2/2)|0> from the amplitudes."""
        p, q, r, s = self.pqrs
        n = self.n
        t1, same = np.zeros((n, n)), np.zeros((n, n))
        mixed = np.zeros((2, 2, n, n))
        i = self.singles
        t1[q[i], 1 - p[i]] = (1 - 2 * p[i]) * amp[i]
        i = self.same_spin
        same[p[i], q[i]] = amp[i]
        i = self.mixed_spin
        mixed[1 - p[i], 1 - r[i], q[i], s[i]] = (
            (1 - 2 * p[i]) * (1 - 2 * r[i]) * amp[i])
        for b in self.blocks:
            m = mixed[:, :, b[4], b[5]]
            self.product[b[0]] = (np.outer(m[0, 0], m[1, 1])
                                  - np.outer(m[0, 1], m[1, 0])).ravel()
        state = self.fold(self.product)
        for b in self.blocks:
            pair = same[b[6], b[7]]
            state[b[2]] += np.outer(pair, pair).ravel()
        state += amp
        state[self.rank == 1] = 0
        state[self.ref] = 1
        return t1, state

    def coupled_cluster(self, max_rank, tol):
        free = np.flatnonzero((self.rank > 0) & (self.rank <= max_rank))
        amp = np.zeros(self.size)
        diis = lib.diis.DIIS()
        diis.verbose, diis.space = 0, 8
        for _ in range(80):
            t1, state = self.cluster_state(amp)
            K = self.dressed(t1)
            sigma = self.apply(state, K, self.same_spin_operator(K))
            energy = sigma[self.ref]
            step = -(sigma - energy * state)[free] / self.gap[free]
            if np.linalg.norm(step) < tol:
                break
            amp[free] = diis.update(amp[free] + step, step)
        else:
            raise AssertionError("coupled-cluster iteration did not converge")
        state[self.rank == 1] = amp[self.rank == 1]
        return energy, state

    def full_ci(self, guess):
        K_same = self.same_spin_operator(self.K)

        def precondition(residual, energy, _):
            d = self.diagonal - energy
            return residual / np.where(abs(d) < 1e-3, 1e-3, d)

        energy, vector = lib.davidson(
            lambda c: self.apply(c, self.K, K_same),
            guess / np.linalg.norm(guess), precondition, tol=1e-9,
            max_cycle=60)
        error = self.apply(vector, self.K, K_same) - energy * vector
        assert np.linalg.norm(error) < 1e-3   # energy error is quadratic in it
        return energy


def determinant_reference(h, eri):
    """CCSD, CCSDT, FCI from an explicit H matrix and exp(T) as matrices."""
    n = len(h)
    strings = [x for x in range(2**n) if bin(x).count("1") == 2]
    m = len(strings)
    two_body = fci.direct_spin1.absorb_h1e(h, eri, n, (2, 2), 0.5)
    H = np.array([fci.direct_spin1.contract_2e(
        two_body, unit.reshape(m, m), n, (2, 2)).ravel()
        for unit in np.eye(m * m)]).T

    def replace(a, i):
        matrix = np.zeros((m, m))
        for column, x in enumerate(strings):
            if x >> i & 1 and not x >> a & 1:
                between = sum(x >> k & 1 for k in range(min(a, i) + 1, max(a, i)))
                row = strings.index(x ^ (1 << i) ^ (1 << a))
                matrix[row, column] = (-1) ** between
        return matrix

    operators, level = [], []
    for x in strings:
        virtual = [a for a in range(2, n) if x >> a & 1]
        holes = [i for i in (0, 1) if not x >> i & 1]
        operator = np.eye(m)
        for a, i in zip(virtual, holes):
            operator = replace(a, i) @ operator
        operators.append(operator)
        level.append(len(virtual))
    operators, level = np.array(operators), np.array(level)
    total_level = level[:, None] + level[None, :]

    def exponential(T, vector):
        result, term = vector.copy(), vector
        for k in range(1, 5):
            term = T @ term / k
            result = result + term
        return result

    def cc_energy(max_rank):
        free = (total_level > 0) & (total_level <= max_rank)
        reference = np.eye(m * m)[0]

        def transformed(t):
            table = np.zeros((m, m))
            table[free] = t
            T = np.tensordot(operators, np.tensordot(table, operators, (1, 0)),
                             (0, 0))
            T = T.transpose(0, 2, 1, 3).reshape(m * m, m * m)
            return exponential(-T, H @ exponential(T, reference))

        answer = optimize.root(
            lambda t: transformed(t).reshape(m, m)[free], np.zeros(free.sum()))
        assert np.max(abs(answer.fun)) < 1e-7
        return transformed(answer.x)[0]

    return cc_energy(2), cc_energy(3), np.linalg.eigvalsh(H)[0]


def atom_energy(basis):
    """RHF and exact two-valence-electron energies, weight of 2s2."""
    mf = hartree_fock("Be 0 0 0", basis)
    h, eri, constant = valence_integrals(mf, 1)
    n = len(h)
    H = ao2mo.restore(1, eri, n).transpose(0, 2, 1, 3).reshape(n * n, n * n)
    H = H + np.kron(h, np.eye(n)) + np.kron(np.eye(n), h)
    value, vector = linalg.eigh(H, subset_by_index=[0, 0])
    exact = value[0] + constant
    ccsd = library_ccsd(mf, 1)[0]
    assert abs(ccsd - exact) < 1e-6           # CCSD is exact for the atom
    return mf.e_tot, exact, vector[0, 0] ** 2, ccsd


def prepare_dimer(R, basis):
    mf = hartree_fock(f"Be 0 0 {-R / 2}; Be 0 0 {R / 2}", basis, "D2h")
    mol = mf.mol
    irrep = np.array(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb,
                                         mf.mo_coeff))[2:]
    h, eri, constant = valence_integrals(mf, 2)
    return mf, h, eri, constant, np.asarray(mf.mo_energy)[2:], irrep


def dimer_energies(data, tol):
    """RHF, CCSD, CCSD(T), CCSDT, FCI total energies and the solver."""
    mf, h, eri, constant, eps, irrep = data
    solver = FourElectrons(h, eri, eps, irrep)
    ccsd, ccsd_t = library_ccsd(mf, 2, with_triples=True)
    ccsdt, state = solver.coupled_cluster(3, tol)
    exact = solver.full_ci(state)
    return np.array([mf.e_tot, ccsd, ccsd_t, ccsdt + constant,
                     exact + constant]), solver


R_MAIN = 4.8
SMALL, LARGE = "cc-pvdz", "cc-pvtz"

# --- small basis: tests of the solver and of the common dissociation limit
hf_small, atom_small, _, _ = atom_energy(SMALL)
data = prepare_dimer(R_MAIN, SMALL)
energies_small, solver_small = dimer_energies(data, 1e-6)
own_ccsd = solver_small.coupled_cluster(2, 1e-6)[0] + data[3]
assert abs(own_ccsd - energies_small[1]) < 1e-6

k = 6
k_pairs = k * (k + 1) // 2
h_cut, eri_cut = data[1][:k, :k], data[2][:k_pairs, :k_pairs]
tiny = FourElectrons(h_cut, eri_cut, data[4][:k], data[5][:k])
tiny_ccsd = tiny.coupled_cluster(2, 1e-8)[0]
tiny_ccsdt, tiny_state = tiny.coupled_cluster(3, 1e-8)
tiny_values = np.array([tiny_ccsd, tiny_ccsdt, tiny.full_ci(tiny_state)])
explicit = np.array(determinant_reference(h_cut, ao2mo.restore(1, eri_cut, k)))
tiny_error = np.max(abs(tiny_values - explicit))
assert tiny_error < 1e-7
assert abs(explicit[0] - explicit[1]) > 1e-6  # triples matter in this test

far, _ = dimer_energies(prepare_dimer(40.0, SMALL), 1e-6)
far_error = np.max(abs(far[1:] - 2 * atom_small))
assert far_error < 2e-6 and abs(far[0] - 2 * hf_small) < 2e-6

# --- larger basis: the potential
hf_atom, atom, weight, atom_ccsd = atom_energy(LARGE)
limit = np.array([2 * hf_atom] + 4 * [2 * atom])
distances = [4.4, R_MAIN, 5.6]
totals, potential = {}, {}
for R in distances:
    totals[R], solver = dimer_energies(prepare_dimer(R, LARGE), 1e-5)
    potential[R] = (totals[R] - limit) * WAVENUMBER
    n_orbitals, n_determinants = solver.n, solver.size
    del solver

u_hf, u_ccsd, u_ccsd_t, u_ccsdt, u_fci = potential[R_MAIN]
triples, quadruples = u_ccsdt - u_ccsd, u_fci - u_ccsdt
share = (triples + quadruples) / u_fci
assert u_fci < 0 and triples < 0 and quadruples < 0
assert abs(triples) > abs(quadruples)
assert share > 0.5
assert potential[4.4][4] > u_fci < potential[5.6][4]

ghost = hartree_fock(f"Be 0 0 0; ghost-Be 0 0 {R_MAIN}", LARGE)
atom_in_dimer_basis = library_ccsd(ghost, 1)[0]
assert atom_in_dimer_basis < atom + 1e-6
u_counterpoise = (totals[R_MAIN][4] - 2 * atom_in_dimer_basis) * WAVENUMBER
u_small = (energies_small
           - np.array([2 * hf_small] + 4 * [2 * atom_small])) * WAVENUMBER

names = ["RHF", "CCSD", "CCSD(T)", "CCSDT", "FCI"]
observed = 930.0
print(f"1 hartree = {WAVENUMBER:.3f} cm^-1")
print(f"Rough observed depth, for comparison: {observed:.0f} cm^-1")
print(f"cc-pVTZ dimer: {n_orbitals} valence and virtual orbitals")
print(f"cc-pVTZ dimer: {n_determinants} determinants, totally symmetric in the abelian subgroup used")
print(f"Be atom, cc-pVTZ, RHF energy: {hf_atom:.7f} hartree")
print(f"Be atom, cc-pVTZ, frozen-core FCI: {atom:.7f} hartree")
print(f"Be atom, cc-pVTZ, frozen-core CCSD: {atom_ccsd:.7f} hartree")
print(f"Be atom, weight of the 2s2 configuration: {weight:.4f}")
print(f"Six-orbital test, largest deviation: {tiny_error:.1e} hartree")
print(f"Limit test at 40 bohr, largest deviation: {far_error:.1e} hartree")
for name, value in zip(names, totals[R_MAIN]):
    print(f"Total energy, cc-pVTZ, R = {R_MAIN} bohr, {name}: {value:.7f} hartree")
print("Interaction energies U in cm^-1, cc-pVTZ (negative = bound):")
print("R/bohr " + "".join(f"{name:>10}" for name in names))
for R in distances:
    print(f"{R:6.1f} " + "".join(f"{u:10.1f}" for u in potential[R]))
print(f"Same in cc-pVDZ at R = {R_MAIN} bohr, cm^-1:")
print("       " + "".join(f"{u:10.1f}" for u in u_small))
print(f"At R = {R_MAIN} bohr, cc-pVTZ:")
print(f"  full triples, CCSDT - CCSD: {triples:.1f} cm^-1")
print(f"  perturbative triples, CCSD(T) - CCSD: {u_ccsd_t - u_ccsd:.1f} cm^-1")
print(f"  quadruples, FCI - CCSDT: {quadruples:.1f} cm^-1")
print(f"  (triples + quadruples) / FCI binding: {100 * share:.1f} percent")
print(f"  FCI binding / observed depth: {-100 * u_fci / observed:.1f} percent")
print(f"  FCI with counterpoise correction: {u_counterpoise:.1f} cm^-1")
print(f"  basis superposition: {u_counterpoise - u_fci:.1f} cm^-1")
print("no test failed")
```

Running it gives:

```
1 hartree = 219474.631 cm^-1
Rough observed depth, for comparison: 930 cm^-1
cc-pVTZ dimer: 58 valence and virtual orbitals
cc-pVTZ dimer: 346485 determinants, totally symmetric in the abelian subgroup used
Be atom, cc-pVTZ, RHF energy: -14.5728735 hartree
Be atom, cc-pVTZ, frozen-core FCI: -14.6184270 hartree
Be atom, cc-pVTZ, frozen-core CCSD: -14.6184270 hartree
Be atom, weight of the 2s2 configuration: 0.9071
Six-orbital test, largest deviation: 9.9e-10 hartree
Limit test at 40 bohr, largest deviation: 1.1e-07 hartree
Total energy, cc-pVTZ, R = 4.8 bohr, RHF: -29.1356021 hartree
Total energy, cc-pVTZ, R = 4.8 bohr, CCSD: -29.2351300 hartree
Total energy, cc-pVTZ, R = 4.8 bohr, CCSD(T): -29.2386694 hartree
Total energy, cc-pVTZ, R = 4.8 bohr, CCSDT: -29.2394250 hartree
Total energy, cc-pVTZ, R = 4.8 bohr, FCI: -29.2397556 hartree
Interaction energies U in cm^-1, cc-pVTZ (negative = bound):
R/bohr        RHF      CCSD   CCSD(T)     CCSDT       FCI
   4.4     3423.5     781.9    -198.6    -380.0    -479.0
   4.8     2226.5     378.4    -398.4    -564.3    -636.8
   5.6     1112.0     233.6    -220.1    -330.4    -367.0
Same in cc-pVDZ at R = 4.8 bohr, cm^-1:
           2303.1     716.0     103.9     -71.9    -135.7
At R = 4.8 bohr, cc-pVTZ:
  full triples, CCSDT - CCSD: -942.6 cm^-1
  perturbative triples, CCSD(T) - CCSD: -776.8 cm^-1
  quadruples, FCI - CCSDT: -72.6 cm^-1
  (triples + quadruples) / FCI binding: 159.4 percent
  FCI binding / observed depth: 68.5 percent
  FCI with counterpoise correction: -615.1 cm^-1
  basis superposition: 21.7 cm^-1
no test failed
```
